\section*{Why Evaporation Can Strengthen a Dilute HF Bath}

\section*{What leaves the tank}

\textbf{Q.} I have an oxide-etch tank with 20 kg of 1 wt\% HF at 25~$^\circ$C. Pure HF boils below that temperature and water boils far above it. So HF must leave first, and a tank left open overnight must become weaker. What could be wrong with that?

\textbf{A.} You are comparing two pure liquids, but the tank holds neither of them. What matters is the vapour over the mixture. Let the liquid contain $L$ moles, with HF mole fraction $x$. All dissolved fluoride is counted as HF, whether or not it is ionized. The liquid is well mixed and held at fixed temperature, and nothing is etched or added. Suppose first that the vapour in equilibrium with the liquid, of HF mole fraction $y$, is carried away as it forms.

When the liquid changes by $dL<0$, its HF content changes by $y\,dL$. Hence
\begin{align}
d(Lx)&=y\,dL,\\
L\,dx+x\,dL&=y\,dL,\\
\frac{dx}{d\ln L}&=y-x. \label{eq:balance}
\end{align}
This is the Rayleigh balance. Since $\ln L$ falls, $x$ rises exactly when $y<x$. The vapour may contain HF and still leave the liquid richer in HF; it need only carry a smaller proportion of it.

\textbf{Q.} My tank is specified by weight. Could the mole fraction rise while the weight fraction falls?

\textbf{A.} No. With molar masses $M_1$ for HF and $M_2$ for water, the weight fraction is
\begin{equation}
w=\frac{xM_1}{xM_1+(1-x)M_2},\qquad
\frac{dw}{dx}=\frac{M_1M_2}{[xM_1+(1-x)M_2]^2}>0.
\end{equation}
The two fractions rise and fall together.

\section*{Where the boiling-point argument fails}

\textbf{Q.} Then my claim is that $y>x$. HF is the more volatile substance.

\textbf{A.} Let us put a number on that claim. Define the relative volatility $\alpha$ by
\begin{equation}
\frac{y}{1-y}=\alpha\,\frac{x}{1-x}. \label{eq:alpha}
\end{equation}
Solving for $y$ and subtracting $x$ gives
\begin{equation}
y=\frac{\alpha x}{1-x+\alpha x},\qquad
y-x=\frac{(\alpha-1)x(1-x)}{1-x+\alpha x}. \label{eq:yx}
\end{equation}
So enrichment means $\alpha<1$.

Your argument amounts to Raoult's law, in which each partial pressure is the mole fraction times the pressure of the pure liquid. Then $\alpha$ is the ratio of the pure pressures. HF boils below 25~$^\circ$C, so its pressure there exceeds 1 atm, or 101.3 kPa. For water I take a rough 3.2 kPa. Raoult's law therefore requires $\alpha>101.3/3.2\simeq32$. Integrating the balance with this lower bound, a 10\% loss of mass would leave at most about 0.05 wt\% HF.

\textbf{Q.} That is a drastic loss. Why should I not believe it?

\textbf{A.} Because Raoult's law gives an HF molecule surrounded by water the same tendency to escape as one in pure HF. In fact water binds HF strongly, and part of it ionizes. At the dilute end this binding outweighs the volatility of the pure substance. Boiling at atmospheric pressure, HF and water have an azeotrope, a composition at which $y=x$, at somewhat under 40 wt\% HF. I assume a similar composition for it at 25~$^\circ$C. Below it the vapour is poorer in HF than the liquid.

\textbf{Q.} Can you describe that without inventing a separate curve for each vapour?

\textbf{A.} Yes. At fixed temperature, and for an ideal vapour, the partial pressures must satisfy the Gibbs--Duhem relation
\begin{equation}
x\frac{d\ln p_1}{dx}+(1-x)\frac{d\ln p_2}{dx}=0.
\end{equation}
A simple pair that does so is
\begin{equation}
p_1=xP_1e^{A(1-x)^2},\qquad p_2=(1-x)P_we^{Ax^2}.
\end{equation}
The two terms of the relation are then $1-2Ax(1-x)$ and $-1+2Ax(1-x)$, which cancel. Here $P_w$ is the pressure of pure water. $P_1$ is a model constant, fixed below by the volatility in dilute solution and the azeotrope. It is not the pressure of pure HF, and the model is not meant for concentrated HF.

Since $y/(1-y)=p_1/p_2$,
\begin{equation}
\alpha=\frac{P_1}{P_w}e^{A[(1-x)^2-x^2]}
=\frac{P_1}{P_w}e^{A(1-2x)}=\alpha_0e^{-2Ax},
\end{equation}
where $\alpha_0=(P_1/P_w)e^A$. Requiring $\alpha=1$ at the azeotrope $x_{\rm az}$ gives $A=\ln\alpha_0/(2x_{\rm az})$, and so
\begin{equation}
\alpha=\alpha_0^{\,1-x/x_{\rm az}}. \label{eq:model}
\end{equation}
For $\alpha_0<1$, this is below one for every $x<x_{\rm az}$.

I choose the round values $\alpha_0=0.10$ and $x_{\rm az}=0.35$. The second corresponds to 37.4 wt\%, and $A=-3.29$. Your liquid has $x=0.00901$, so $\alpha=0.106$ and $y=0.00096$. The vapour is about nine times poorer in HF than the liquid.

\section*{How far the concentration rises}

\textbf{Q.} Suppose 2 kg evaporates. What is left?

\textbf{A.} Let $n_1$ and $n_2$ be the moles of HF and water in the liquid. The vapour removes them in the ratio
\begin{equation}
\frac{dn_1}{dn_2}=\frac{y}{1-y}=\alpha\frac{n_1}{n_2},
\qquad\text{so}\qquad d\ln n_1=\alpha\,d\ln n_2.
\end{equation}
For a modest loss from a dilute bath, $\alpha$ is nearly constant and the water ratio $n_2/n_{2,0}$ is nearly the ratio of total masses $m/m_0$. Then $n_1/n_{1,0}\simeq(m/m_0)^\alpha$. Dividing the HF ratio by the mass ratio gives
\begin{equation}
\frac{w}{w_0}\simeq\left(\frac{m}{m_0}\right)^{\alpha-1}. \label{eq:power}
\end{equation}
With $m/m_0=0.90$ and $\alpha=0.106$, this is $0.90^{-0.894}=1.099$. Without the approximation, one integrates Eq.~\eqref{eq:balance},
\begin{equation}
\ln\frac{L}{L_0}=\int_{x_0}^{x}\frac{dx'}{y(x')-x'}, \label{eq:rayleigh}
\end{equation}
and finds numerically the $x$ at which 18 kg remains. The result is again 1.099 wt\%.

\textbf{Q.} So no HF was lost?

\textbf{A.} Some was. The tank began with 200.0 g of HF and now holds 197.8 g. It lost about 1\% of its HF but 10\% of its mass. The amount of HF falls while its concentration rises.

\textbf{Q.} Would it go on rising until I had pure HF?

\textbf{A.} No. Near the azeotrope, $\alpha-1\simeq\ln\alpha=\ln\alpha_0\,(1-x/x_{\rm az})$. The denominator in Eq.~\eqref{eq:yx} is close to one there. With $\epsilon=x_{\rm az}-x$,
\begin{equation}
y-x\simeq x_{\rm az}(1-x_{\rm az})\ln\alpha_0\,
\frac{\epsilon}{x_{\rm az}}
=-(1-x_{\rm az})|\ln\alpha_0|\,\epsilon.
\end{equation}
Because $d\epsilon=-dx$, Eq.~\eqref{eq:balance} becomes
\begin{equation}
\frac{d\epsilon}{d\ln L}=(1-x_{\rm az})|\ln\alpha_0|\,\epsilon,
\qquad \epsilon\propto L^{(1-x_{\rm az})|\ln\alpha_0|}.
\end{equation}
The exponent is $0.65\times2.30\simeq1.5$. The difference vanishes as the liquid runs out, and the composition does not cross the azeotrope. A liquid starting just above it has $\alpha>1$ and becomes weaker, approaching the same composition from the other side. Your original expectation is right there.

\section*{An open tank in humid air}

\textbf{Q.} My tank is open to a room, not connected to a still. The air already contains water but no HF. Does that not favour the loss of HF?

\textbf{A.} Only relative to water. The HF leaves no faster, but the water leaves more slowly, and this sets a condition on the result. Let $h$ be the relative humidity referred to the bath temperature, so that the water pressure in the air is $hP_w$. With gas-transfer coefficients $k_1$ and $k_2$, the molar fluxes out of the liquid are
\begin{equation}
J_1=\frac{k_1p_1}{RT},\qquad J_2=\frac{k_2(p_2-hP_w)}{RT}.
\end{equation}
For surface area $S$, we have $dn_1/dt=-SJ_1$ and $dL/dt=-S(J_1+J_2)$. Since $n_1=Lx$,
\begin{align}
L\frac{dx}{dt}&=\frac{dn_1}{dt}-x\frac{dL}{dt}\\
&=-SJ_1+xS(J_1+J_2)\\
&=S[xJ_2-(1-x)J_1].
\end{align}
The bath strengthens when the bracket is positive. Write $\kappa=k_1/k_2$, use $p_1=\alpha p_2x/(1-x)$, and cancel the common positive factors:
\begin{equation}
p_2-hP_w>\kappa\alpha p_2.
\end{equation}
With the water activity $a_w=p_2/P_w$, this is
\begin{equation}
h<h_c=a_w(1-\kappa\alpha). \label{eq:hc}
\end{equation}

\textbf{Q.} Where does my room stand, at 45\% relative humidity?

\textbf{A.} Take $\kappa=1$ and a room at the bath temperature, so that $h=0.45$. The bath has $a_w=0.991$, so $h_c=0.991(1-0.106)=0.886$. Your room is well below this limit of about 89\%. The flux ratio is
\begin{equation}
\frac{J_1}{J_2}=\alpha_{\rm air}\frac{x}{1-x},\qquad
\alpha_{\rm air}=\frac{\kappa\alpha}{1-h/a_w}\simeq0.194.
\end{equation}
Equation~\eqref{eq:power} with $\alpha_{\rm air}$ in place of $\alpha$ gives $0.90^{-0.806}\simeq1.09$. Numerical integration of the two fluxes gives 1.088 wt\% after the same 10\% mass loss, with 195.9 g of HF left.

At 95\% humidity, above the limit, the same mass loss leaves 0.85 wt\%. It would also take much longer, since the initial driving force for water, $a_w-h$, is 0.041 instead of 0.541. In saturated air, $h=1>a_w$: the bath takes up water while losing HF, and is weakened by both.

\textbf{Q.} Does the humid room also change the final composition?

\textbf{A.} Yes. The composition stops changing when $h=a_w(x)[1-\kappa\alpha(x)]$. For $\kappa=1$, the right-hand side falls with $x$ and reaches zero at the azeotrope, so any positive $h$ below the initial $h_c$ stops the enrichment earlier. At 45\% humidity the root is $x=0.196$, or 21 wt\%. Integration of the fluxes gives the following course, in wt\% HF:
\begin{center}
\begin{tabular}{ccc}
Mass left & Pure vapour removed & Air at 45\% humidity\\
50\% & 1.85 & 1.74\\
20\% & 4.1 & 3.6\\
10\% & 7.5 & 5.9
\end{tabular}
\end{center}

\section*{What it means at the wet bench}

\textbf{Q.} If the level drops, I top up with water. Does that restore the bath?

\textbf{A.} It restores the mass but not the lost HF. In the 45\% case, 195.9 g in 20 kg is 0.98 wt\%, below the original 1 wt\%. To restore both, the added liquid must contain the missing 4.1 g of HF. Evaporation followed by a water refill does weaken the bath; the evaporation step alone did not.

\textbf{Q.} And if I do not top up, how much more oxide do I remove?

\textbf{A.} Suppose the etch rate is $r=a[\mathrm{HF}]+b[\mathrm{HF_2^-}]$, with $a,b\ge0$ fixed. The growth of $r$ is then a weighted mean of the growth factors of the two species, so it lies between them. To find them, I use the rough constants
\begin{equation}
\frac{[\mathrm{H^+}][\mathrm{F^-}]}{[\mathrm{HF}]}=6.8\times10^{-4}\ \mathrm{mol/L},\qquad
\frac{[\mathrm{HF_2^-}]}{[\mathrm{HF}][\mathrm{F^-}]}=5\ \mathrm{L/mol}.
\end{equation}
Charge balance is $[\mathrm{H^+}]=[\mathrm{F^-}]+[\mathrm{HF_2^-}]$, and total fluoride is $[\mathrm{HF}]+[\mathrm{F^-}]+2[\mathrm{HF_2^-}]$. At a density of 1 kg/L, 1 wt\% is 0.50 mol/L of fluoride. Solving these equations numerically before and after the loss at 45\% humidity gives factors of 1.089 for HF and 1.103 for $\mathrm{HF_2^-}$. At fixed time and temperature, an etch set for 10 nm would remove 10.9 to 11.0 nm. This bracket belongs to the linear rate law and to these constants without activity corrections. A term quadratic in concentration, such as $[\mathrm{HF}]^2$ for a dimer, would grow by $1.089^2\simeq1.19$ and raise the upper end.

\textbf{Q.} How long would that take, and how close is this to a real tank?

\textbf{A.} For an open surface of 0.10 m$^2$, take a still gas film 5 mm thick and a diffusion coefficient $D=2.5\times10^{-5}$ m$^2$/s for both gases. Then $k_1=k_2=D/(5\ \mathrm{mm})$, and the initial loss is 0.54 kg/day. Losing 2 kg takes about 3.7 days at that rate. These are rough values: airflow, a lid or a different surface area changes the time directly. The 1 wt\% strength is in the usual range for removing thin oxide, but $\alpha_0$ and $x_{\rm az}$ are round values, not a fit to measured vapour pressures. By Eq.~\eqref{eq:hc}, the bath starts to strengthen at 45\% humidity as long as $\kappa\alpha$ is below about 0.55. Halving or doubling $\alpha_0$ moves the 1.088 wt\% to 1.099 or 1.067; setting $\kappa$ to 0.8 or 1.2 moves it to 1.093 or 1.084. None of these changes reverses the sign. The long evaporation is more sensitive: halving or doubling $\alpha_0$ moves the final 21 wt\% to 23 or 18 wt\%, and the 5.9 wt\% at 10\% mass left to 7.5 or 3.9 wt\%. Setting $x_{\rm az}$ to 0.30 or 0.40 moves the final composition to 19 or 23 wt\% but changes the 1.088 wt\% by less than 0.001. With a latent heat of 44 kJ/mol, evaporation draws 15 W, which would initially cool an unheated bath by 0.66 K/h. The fixed temperature therefore needs a controller.

\textbf{Q.} Yet a working tank can still test weak. What did you leave out?

\textbf{A.} The wafers. Etching uses six HF per $\mathrm{SiO_2}$. Fifty 300 mm wafers, etched by 10 nm on both sides, expose 7.07 m$^2$. With an oxide density of 2200 kg/m$^3$, they consume 0.31 g of HF, or 0.16\% of the initial supply. The evaporated bath holds about 16 g more HF than 18 kg at 1 wt\% would, so some 51 such lots cancel the enrichment.

Rinse water can matter more. If the wafers enter with a 10~$\mu$m water film on both sides, each lot brings in 71 g and dilutes a 20 kg bath by 0.35\%. Bringing the 18 kg left after evaporation from 1.088 back to 1 wt\% takes about 1.6 kg of water, so 22 to 23 lots would offset the enrichment even without any HF consumption. If the wafers enter dry, this term vanishes. The film of bath liquid that they carry out removes HF and water in the bath's own proportion, so it lowers the level but not the strength. Replacing that liquid with water does weaken the bath.

\textbf{Q.} So a weak reading does not show that HF evaporated preferentially. And a strong reading does not show that none escaped?

\textbf{A.} Right on both counts. In this model the air at the liquid surface holds about 30 ppm of HF by volume, even while the bath grows stronger. The tank needs its exhaust, and its strength should be judged from a measured concentration, not from the liquid level.

Numerical values quoted here were computed with a short program.
